# Peak field of a punched-through 4H-SiC diode at breakdown

## Problem

A plane 4H-SiC diode has a p+ region, an n-type drift layer of thickness $d=8$ µm with uniform donor density $N=10^{16}$ cm$^{-3}$, and an n+ substrate. It breaks down at $V=1500$ V. Take the relative permittivity as $\varepsilon_r=9.7$.

(a) Does the depletion region end inside the drift layer at this voltage?

(b) Show that the peak field is 2.62 MV/cm, and not the 2.37 MV/cm that follows from a triangular field profile.

(c) Account for the difference between the two values in volts.

**Assumptions.** The junction is abrupt. Every donor in the depleted layer is ionized, and mobile charge there is neglected. The p+ and n+ regions are so heavily doped that they take no voltage. $V$ is the whole potential drop across the diode, so the built-in potential is not added to it. The effects of mobile charge, of the voltage taken by the p+ and n+ regions, and of the built-in potential are sized after the solution.

**Conventions.** The algebra is in atomic units, with $e=1$ and $4\pi\varepsilon_0=1$. The junction with the p+ region is at $x=0$ and the boundary with the n+ substrate at $x=d$. $E$ denotes the magnitude of the field.

## Hints

1. Gauss's law fixes the slope of the field in a region of constant charge density. What shape does $E(x)$ have?
2. The voltage is the area under $E(x)$. What is the largest area a triangle of that slope can have if its base must fit inside the drift layer?
3. If the voltage exceeds that area, the field at $x=d$ is not zero. Which shape replaces the triangle?
4. For part (c), draw the triangle with the 2.37 MV/cm peak and cut it off at $x=d$. What area is left?

## Solution

### The slope of the field

The ionized donors carry the charge density $+N$. The field points from these positive donors towards the negative acceptors in the p+ region, which is the $-x$ direction, so its component is $E_x=-E$. Gauss's law in atomic units reads

$$\frac{dE_x}{dx}=\frac{4\pi N}{\varepsilon_r}.$$

Substituting $E_x=-E$ gives

$$\frac{dE}{dx}=-a,\qquad a=\frac{4\pi N}{\varepsilon_r}.$$

The magnitude is therefore largest at the p+ junction and falls linearly from there:

$$E(x)=E_0-ax .$$

The potential difference between the two sides is

$$V=\phi(d)-\phi(0)=-\int_0^d E_x\,dx=\int_0^d E\,dx ,$$

which is the area under the profile.

In ordinary units the factor $4\pi$ becomes $e/\varepsilon_0=1.8095\times10^{-6}$ V cm, so that

$$a=\frac{e}{\varepsilon_0}\frac{N}{\varepsilon_r}=\frac{1.8095\times10^{-6}\times10^{16}}{9.7}\ \frac{\text{V}}{\text{cm}^2}=0.1865\ \text{MV/cm per µm}.$$

For the areas below, note that 1 MV/cm times 1 µm is 100 V.

### (a) Where depletion ends

Suppose that the field reaches zero at some $W\le d$. Beyond $W$ the layer is neutral and has no field. From $E(W)=0$ follows $E_0=aW$, and the area of the triangle is

$$V=\tfrac12E_0W=\tfrac12aW^2=\frac{E_0^2}{2a}.$$

Solving for the width and for the peak field gives

$$W=\sqrt{\frac{2V}{a}},\qquad E_{\rm tri}=\sqrt{2aV}.$$

Because $W\le d$ was assumed, this solution can hold no more than the punch-through voltage

$$V_{\rm pt}=\tfrac12ad^2 .$$

The field falls by $ad=0.1865\times8=1.492$ MV/cm across the whole layer. Hence

$$V_{\rm pt}=\tfrac12\times1.492\times8\times100\ \text{V}=597\ \text{V}.$$

The applied 1500 V is far above this. Equivalently, the triangle would need a width

$$W=\frac{E_{\rm tri}}{a}=\frac{2.366}{0.1865}\ \text{µm}=12.7\ \text{µm},$$

and the layer has 8 µm. The depletion region does not end inside the drift layer: the layer is punched through.

### (b) The peak field

With the layer depleted throughout, a field

$$E_1=E(d)=E_0-ad$$

remains at the n+ boundary. It ends on donors in the substrate. If their density is $N_+$, the field there has the slope $a_+=4\pi N_+/\varepsilon_r$ and vanishes after a distance $E_1/a_+$. The corresponding triangle holds the voltage $E_1^2/(2a_+)$, which tends to zero as $N_+$ grows. This is why a heavily doped substrate can end the field at almost no cost in voltage.

All of $V$ then lies across the drift layer:

$$V=\int_0^d(E_0-ax)\,dx=E_0d-\tfrac12ad^2 .$$

Adding $\tfrac12ad^2$ to both sides and dividing by $d$ gives

$$\boxed{E_0=\frac{V}{d}+\frac{ad}{2}}\qquad (V\ge V_{\rm pt}).$$

The first term is the mean field. The second is half the total fall, because a straight line starts above its mean by half of what it loses from end to end. The numbers are

$$\frac Vd=\frac{1500\ \text{V}}{8\ \text{µm}}=1.875\ \text{MV/cm},\qquad \frac{ad}{2}=0.746\ \text{MV/cm},$$

$$E_0=1.875+0.746=2.62\ \text{MV/cm}.$$

This is 0.0262 V/Å. At the substrate the field is still $E_1=2.621-1.492=1.129$ MV/cm.

The triangular formula gives $E_{\rm tri}=2.37$ MV/cm, which is 9.7 percent below $E_0$. It fails here because it describes a diode with a thicker drift layer.

### (c) The missing voltage

Keep the triangular peak of 2.366 MV/cm and the true slope, but stop the profile at $d$. The area that remains is

$$E_{\rm tri}d-\tfrac12ad^2=(2.366\times8\times100-597)\ \text{V}\approx1296\ \text{V}.$$

The profile falls short of 1500 V by 204 V. Its slope is fixed by the doping, so the only freedom left is to raise the whole line. Raising it by $\Delta$ adds the area $\Delta d$, and therefore

$$\Delta=\frac{204\ \text{V}}{8\ \text{µm}}\approx0.26\ \text{MV/cm},$$

which is the difference between the two peak fields. The voltage that the triangle places beyond 8 µm has to be carried inside the layer instead.

### The sign of the error, and two limits

The product of the two terms in $E_0$ is $(V/d)(ad/2)=aV/2$. The triangular value can therefore be written as

$$E_{\rm tri}=\sqrt{2aV}=\sqrt{4\cdot\frac{aV}{2}}=2\sqrt{\frac Vd}\,\sqrt{\frac{ad}{2}} .$$

Subtracting this from $E_0$ leaves a complete square:

$$E_0-E_{\rm tri}=\left(\sqrt{\frac Vd}-\sqrt{\frac{ad}{2}}\right)^2\ge0 .$$

Within this model, the triangular formula never overestimates the peak field of a punched-through layer. The two values coincide when $V/d=ad/2$, that is at $V=V_{\rm pt}$, where the trapezoid has just become a triangle.

In the opposite limit, $V\gg V_{\rm pt}$, the mean field dominates and $E_0\to V/d$. The layer then acts like the dielectric of a plate capacitor, and its doping hardly matters. The present diode lies between the limits: the doping term supplies 0.746 of the 2.621 MV/cm. It cannot reach the second limit, because it breaks down at about $2.5\,V_{\rm pt}$; only a more lightly doped or thinner layer comes close to it.

### A check without a depletion edge

The solution assumed a sharp division between depleted and neutral material. To test this, Poisson's equation was solved numerically with a Boltzmann distribution of electrons at 300 K and a substrate doped $5\times10^{18}$ cm$^{-3}$. The p+ side was kept as an ideal boundary. The peak field came out as 2.620 MV/cm and the field at the substrate as 1.128 MV/cm, against 2.621 and 1.129 from the formulas.

## The model beside a real diode

A drift layer of roughly ten micrometres doped near $10^{16}$ cm$^{-3}$ is typical of kilovolt-class 4H-SiC diodes, so the parameters are ordinary ones. The corrections below are for this diode at a fixed 1500 V unless stated otherwise.

**Permittivity.** 4H-SiC is anisotropic, and in a vertical diode on a c-plane wafer the field lies nearly along the c axis. The permittivity for that direction is roughly 10. With 10.2 as a trial value, the peak field becomes 2.585 MV/cm and the triangular value 2.307 MV/cm. The third digit of 2.62 thus belongs to the choice $\varepsilon_r=9.7$, while the gap between the two profiles remains.

**Layer tolerances.** A layer 5 percent thinner, at the same doping, has a peak field of 2.683 MV/cm. Doping 10 percent higher, at the same thickness, gives 2.696 MV/cm. Uncertainties of this size outweigh the other corrections to the field estimated here.

**Contacts and built-in potential.** For rough dopings of $5\times10^{18}$ cm$^{-3}$ in the substrate and $10^{19}$ cm$^{-3}$ in the p+ region, the two sides take 0.71 V and 1.84 V. These values assume fully ionized contact dopants; with incomplete ionization in the neutral contacts they rise to roughly 0.74 V and 1.95 V. Either way this lowers the peak by 0.003 MV/cm. If the 1500 V is read as the applied reverse voltage, a built-in potential of roughly 3 V must be added, which raises the peak by 0.004 MV/cm.

**Mobile charge.** A current density $J$ of carriers moving at speed $v$ has the carrier density $J/(ev)$. For 1 A/cm² and a rough $10^7$ cm/s this is $6\times10^{-5}$ of the doping. The ratio grows in proportion to the current, so the neglect holds at the onset of breakdown and not deep in avalanche.

**Temperature.** At 450 K the numerical solution gives the same 2.620 MV/cm, because the thermal voltage is tiny beside 1500 V. The breakdown voltage itself changes with temperature, and that shift is not calculated here.

**Tunnelling.** For a gap $E_g$, a uniform field $E$ and a single mass $m$, the WKB exponent for crossing the gap is

$$2\int_0^{E_g/E}\sqrt{2m(E_g-Ex)}\,dx=\frac{4\sqrt{2m}\,E_g^{3/2}}{3E}.$$

With the rough values $E_g=3.3$ eV and $m=0.3$ electron masses it exceeds 80 at the peak field. The number depends on the barrier model: a two-band dispersion with the same gap and mass gives about 50. The 3.3 eV gap of 4H-SiC is also indirect, so crossing it needs a phonon as well. Even the smaller exponent, with a direct-gap prefactor, gives a current of only about $10^{-12}$ A/cm², so interband tunnelling is negligible for the space charge and as a breakdown mechanism. That upper estimate does not show it to be small beside the very low thermal leakage of an ideal SiC junction. Tunnelling through defects is not covered by it.

### Is 2.62 MV/cm the critical field?

The calculation gives the field of the plane junction at 1500 V. It is the critical field for avalanche only if breakdown starts in the plane part of the device. If the field is crowded at the edge, breakdown starts there, and the plane junction could have stood more.

An avalanche estimate shows whether 1500 V is a plausible plane breakdown voltage. Let $\alpha_n$ and $\alpha_p$ be the numbers of ionizing events per unit length for an electron and for a hole, taken to depend on the local field. Electrons drift towards the substrate, so their current grows with $x$:

$$\frac{dJ_n}{dx}=\alpha_nJ_n+\alpha_pJ_p,\qquad J_n+J_p=J .$$

Let electrons enter at $x=0$ with $J_n(0)=J/M$, where $M$ is the multiplication, and let no holes enter at $x=d$, so that $J_n(d)=J$. Eliminating $J_p=J-J_n$ gives

$$\frac{dJ_n}{dx}+(\alpha_p-\alpha_n)J_n=\alpha_pJ .$$

Define $g(x)=\int_0^x(\alpha_p-\alpha_n)\,dx'$. Multiplying by $e^{g}$ turns the left side into the derivative of $J_ne^{g}$. Integrating from 0 to $d$ and dividing by $J$ gives

$$e^{g(d)}-\frac1M=\int_0^d\alpha_pe^{g}\,dx .$$

Since $(\alpha_p-\alpha_n)e^g$ is the derivative of $e^g$, we also have $e^{g(d)}=1+\int_0^d(\alpha_p-\alpha_n)e^g\,dx$. Inserting this, the terms with $\alpha_p$ cancel:

$$\frac1M=1-\int_0^d\alpha_ne^{g}\,dx .$$

Breakdown, $M\to\infty$, occurs when the integral reaches one.

The coefficients are taken in the form $A\,e^{-B/E}$, with rough room-temperature values for fields along the c axis. For electrons $A\approx1.8\times10^8$ cm$^{-1}$ and $B\approx33$ MV/cm; for holes $A\approx3.4\times10^8$ cm$^{-1}$ and $B\approx25$ MV/cm. With the trapezoidal field the condition is met at about 1560 V, where the peak field is about 2.7 MV/cm. Starting the avalanche with holes at $x=d$ gives the same voltage.

With these coefficients the stated 1500 V is 4 percent below the ideal plane value. That figure depends on the coefficients: some other published fits for 4H-SiC put the plane breakdown voltage of this layer lower, at roughly 1300 to 1450 V, which is below the stated value. The spread between coefficient sets is thus larger than the 4 percent, and even its sign is not fixed. The estimate shows only that 1500 V is of the size expected for plane breakdown. It cannot decide whether breakdown starts in the plane or at the edge.

## Variation 1: the same diode at 300 V

*Find the peak field when the voltage is reduced to 300 V.*

This is below $V_{\rm pt}=597$ V, so depletion ends inside the layer and the triangle applies:

$$E_0=\sqrt{2aV}=\sqrt{2\times0.1865\times3.00}\ \text{MV/cm}=1.058\ \text{MV/cm},$$

where 300 V has been written as 3.00 MV/cm times µm. The depletion width is $1.058/0.1865=5.7$ µm, which fits into 8 µm.

The trapezoid formula would give 1.121 MV/cm. Its field at the substrate would be $1.121-1.492=-0.371$ MV/cm, a reversed field in a part of the layer that is in fact neutral. The numerical solution of Poisson's equation gives 1.058 MV/cm and so confirms the triangle. Neither formula serves at all voltages; the comparison of $V$ with $V_{\rm pt}$ selects the right one.

## Variation 2: a thicker drift layer

*Keep 1500 V and the doping, but make the drift layer 20 µm thick. What is the peak field, and what does further thickness achieve?*

The required width of 12.7 µm now fits. The triangle applies, and the peak field is 2.37 MV/cm. The numerical solution gives 2.366 MV/cm, with the electron density rising to half the doping at 12.67 µm.

About 7.3 µm of the layer stays neutral. Any thickness beyond 12.7 µm leaves the peak field at this voltage unchanged and adds resistance when the diode conducts. With the ionization coefficients above, this thicker diode is not at breakdown at 1500 V: its plane breakdown voltage is about 1950 V, where the depletion width is about 14.5 µm, so thickness up to that width still raises the breakdown voltage a little (from about 1920 V at 12.7 µm), and thickness beyond it does not. The margin depends on the coefficients: a fit that breaks the 8 µm layer at about 1300 V breaks the thick one at about 1510 V, practically at the stated voltage. For thinner layers the trapezoid formula shows how the peak depends on $d$ at fixed $V$ and $N$:

$$\frac{dE_0}{dd}=-\frac{V}{d^2}+\frac a2 .$$

This is negative for $d<\sqrt{2V/a}=W$ and zero at $d=W$. Thinning the layer below 12.7 µm therefore raises the peak field, slowly at first and then faster. Going from there to 8 µm shortens the layer by 37 percent and raises the peak from 2.37 to 2.62 MV/cm, an increase of 11 percent. At fixed doping and voltage, the shorter path for the forward current is thus paid for with a higher field and a lower breakdown voltage. Real designs are compared at equal breakdown voltage, with the doping adjusted as well, and there the order is reversed. With the coefficients above, a layer that is not punched through and also breaks down at about 1560 V needs about $1.3\times10^{16}$ cm$^{-3}$ and 11.3 µm, and its peak field is 2.76 MV/cm, against 2.70 MV/cm for the 8 µm layer.

The main values used on this sheet are listed with their units in the numerical output that follows.

## Values computed for the example and the checks

```
voltage: 1500 V; drift length: 8.0 um
doping: 1.0e+16 cm^-3; relative permittivity: 9.7
field slope a: 0.1865 MV/cm per um
field fall across drift layer a*d: 1.492 MV/cm
punch-through voltage: 597.0 V
width the triangle would need: 12.68 um
mean field V/d: 1.875 MV/cm
half fall a*d/2: 0.746 MV/cm
peak field, trapezoid: 2.621 MV/cm
peak field, trapezoid: 0.0262 V/angstrom
peak field, triangle: 2.366 MV/cm
difference of peaks: 0.256 MV/cm
triangle low by: 9.7 percent
field at n+ boundary: 1.129 MV/cm
voltage in clipped triangle: 1295.6 V
missing voltage: 204.4 V
missing voltage / d: 0.256 MV/cm
Poisson peak, 8 um layer: 2.6203 MV/cm
Poisson n+ boundary field: 1.1279 MV/cm
Poisson peak, 20 um layer: 2.3655 MV/cm
Poisson depletion edge, 20 um layer: 12.67 um
at 300 V, 8 um: Poisson peak 1.058 MV/cm
at 300 V: triangle 1.058 MV/cm
at 300 V: trapezoid 1.121 MV/cm
n+ doping 5e+18, p+ doping 1e+19 cm^-3 (rough)
voltage taken by n+ side: 0.71 V
voltage taken by p+ side: 1.84 V
peak shift from both sides: -0.0032 MV/cm
built-in 3 V (rough) shifts peak: +0.0037 MV/cm
peak with permittivity 10.2 (rough): 2.585 MV/cm
triangle with permittivity 10.2: 2.307 MV/cm
peak, layer 5 percent thinner: 2.683 MV/cm
peak, doping 10 percent higher: 2.696 MV/cm
Poisson peak at 450 K, same voltage: 2.6203 MV/cm
assumed current 1 A/cm^2, velocity 1e+07 cm/s
mobile charge / doping: 6.2e-05
rough gap 3.26 eV, tunnelling mass 0.3 electron masses
tunnelling exponent at peak field: 84.0
electron ionization A, B: 1.76e+08 1/cm, 33.0 MV/cm (rough)
hole ionization A, B: 3.41e+08 1/cm, 25.0 MV/cm (rough)
plane avalanche voltage, electron start: 1562 V
plane avalanche voltage, hole start: 1562 V
peak field at that voltage: 2.699 MV/cm
```
